# Why heterovalent band offsets need not sum to zero: a program that tests the result

```python
"""
RESULT UNDER TEST
Three crystals A, B, C have core-charge amplitudes g = 0, 1, 2 (groups IV,
III-V, II-VI): anion planes carry +g, cation planes -g relative to group IV.
To first order, the core-charge difference at a neutral (001) interface X|Y
shifts the mean electron energy by
    U = k (g_Y - g_X) m,    k = pi e^2 / (2 a eps),
m = +1: half-mixed anion plane; m = -1: half-mixed cation plane.
At this order, with one common k, the sum W of U around A->B->C->A vanishes
for equal m, not in general. At full core charge a small W can remain even
for equal m.
a: lattice constant; eps: permittivity; e^2 means e^2/(4 pi eps0).

The independent side is a self-consistent quantum chain of atomic planes.
Each plane has an upward and a downward hybrid, coupled by V_SITE; facing
hybrids of neighbouring planes are coupled by V_BOND. Two such chains and
two spins give four electrons per atom. Planes interact as charged sheets.
Energies are in eV, lengths in angstrom.
"""
import numpy as np
from scipy import constants as const

E2 = const.e / (4 * np.pi * const.epsilon_0) * 1e10
A_LAT = 5.66
SPACING = A_LAT / 4
AREA = A_LAT**2 / 2
V_BOND, V_SITE = 1.8, 0.5
SHEET = 4 * np.pi * E2 * SPACING / AREA   # eV per unit plane charge


def signs(n):
    """+1 on anion planes (even), -1 on cation planes (odd)."""
    return 1.0 - 2.0 * (np.arange(n) % 2)


def solve_chain(core, short_range=0.0):
    """Self-consistent sheet potential, levels and states of a periodic chain."""
    n = len(core)
    assert abs(core.sum()) < 1e-10
    hop = np.zeros((2 * n, 2 * n))
    for j in range(n):
        down, up, next_down = 2 * j, 2 * j + 1, (2 * j + 2) % (2 * n)
        hop[down, up] = hop[up, down] = -V_SITE
        hop[up, next_down] = hop[next_down, up] = -V_BOND
    kernel = 2 * np.cos(2 * np.pi * np.arange(n) / n) - 2
    kernel[0] = 1.0
    pot = np.zeros(n)
    for _ in range(250):
        ham = hop + np.diag(np.repeat(pot - short_range * core, 2))
        levels, states = np.linalg.eigh(ham)
        filling = (states[:, :n]**2).sum(axis=1).reshape(n, 2).sum(axis=1)
        charge = core + 4 - 4 * filling
        spectrum = SHEET * np.fft.fft(charge) / kernel
        spectrum[0] = 0.0
        new_pot = np.fft.ifft(spectrum).real
        if np.max(np.abs(new_pot - pot)) < 1e-9:
            return new_pot, levels, states
        pot = pot + 0.11 * (new_pot - pot)
    raise RuntimeError("self-consistency not reached")


def macro(pot):
    """Average of the piecewise linear potential over two plane spacings."""
    return (np.roll(pot, 1) + 2 * pot + np.roll(pot, -1)) / 4


def superlattice(g_x, g_y, x_anion, n=48):
    """Core charges of X|Y|X with mirror-image neutral interfaces.
    The outer anion plane holds a fraction x_anion of Y, the next cation
    plane x_anion + 1/2: 1/2 gives m = +1 and 0 gives m = -1."""
    left, right = n // 4, 3 * n // 4
    frac = np.zeros(n)
    frac[left:right + 1] = 1.0
    frac[[left, right]] = x_anion
    frac[[left + 1, right - 1]] = x_anion + 0.5
    return signs(n) * (g_x + (g_y - g_x) * frac)


def step(g_x, g_y, x_anion, short_range=0.0):
    pot = macro(solve_chain(superlattice(g_x, g_y, x_anion), short_range)[0])
    return pot[len(pot) // 2] - pot[0]


def permittivity(g, n=48, test_charge=0.01):
    """Bare field of two opposite test sheets divided by the actual field."""
    core = signs(n) * g
    core[0] += test_charge
    core[n // 2] -= test_charge
    pot = macro(solve_chain(core)[0])
    return SHEET * test_charge / 2 / ((pot[18] - pot[6]) / 12)


# Permittivity: test sheets against the band-structure polarizability.
eps = [permittivity(g) for g in (0.0, 1.0, 2.0)]
phase = 2 * np.pi * np.arange(4000) / 4000
ratio = V_SITE / V_BOND
bands = ((1 + ratio * np.cos(phase))**2
         / (1 + 2 * ratio * np.cos(phase) + ratio**2)**2.5)
eps_bands = 1 + SHEET / V_BOND * bands.mean()
assert abs(eps[0] / eps_bands - 1) < 0.01
k_dip = np.pi * E2 / (2 * A_LAT * eps[0])

# Weak valence difference: mixing law, independence of short-range core terms.
worst = 0.0
for g_x, g_y, x, short in [(0, .03, 0, 0), (0, .03, .1, 0), (0, .03, .25, 0),
                           (0, .03, .5, 0), (.02, .05, .5, 0),
                           (0, .03, .5, 2.0), (0, .03, .1, 2.0)]:
    size = k_dip * (g_y - g_x)
    error = abs(step(g_x, g_y, x, short) - size * (4 * x - 1)) / size
    worst = max(worst, error)
assert worst < 0.015   # finite charges and finite cell

# Abrupt interfaces carry half a plane charge and leave a field.
n_cell, weak = 48, 0.02
inside = np.zeros(n_cell)
inside[12:36] = weak
pot = macro(solve_chain(signs(n_cell) * inside)[0])
abrupt_slope = (pot[30] - pot[18]) / 12
assert abs(abrupt_slope / (SHEET * weak / (4 * eps[0])) - 1) < 0.015

# Full valence differences and closure around the cycle.
U = {(i, j, m): step(float(i), float(j), 0.5 if m > 0 else 0.0)
     for i, j in ((0, 1), (1, 2), (0, 2)) for m in (1, -1)}


def cycle(m_ab, m_bc, m_ca):
    return U[0, 1, m_ab] + U[1, 2, m_bc] - U[0, 2, m_ca]


patterns = [(1, 1, 1), (1, 1, -1), (1, -1, 1), (-1, 1, 1)]
W = {p: cycle(*p) for p in patterns}
W_max = W[1, 1, -1]
assert abs(W[1, 1, 1]) < 0.10 * abs(W_max)   # beyond linear response
for p in patterns[1:]:
    linear = k_dip * (p[0] + p[1] - 2 * p[2])
    assert abs(W[p] / linear - 1) < 0.30     # strong core charges

# Closed ring A|B|C: bulk fields must absorb the closure defect.
g_ring = np.zeros(96)
g_ring[17:48], g_ring[49:81] = 1.0, 2.0
g_ring[16], g_ring[48], g_ring[81] = 0.5, 1.5, 1.0
pot_ring, levels_ring, _ = solve_chain(signs(96) * g_ring)
ring_gap = levels_ring[96] - levels_ring[95]
assert ring_gap > 0.1
pot = macro(pot_ring)
slopes = np.array([pot[8] - pot[88], pot[40] - pot[24],
                   pot[73] - pot[57]]) / 16
lengths = np.array([31, 32, 33])
ring_formula = -W_max / (np.array(eps) * np.sum(lengths / np.array(eps)))
assert np.max(np.abs(slopes / ring_formula - 1)) < 0.06
ring_drop = np.sum(slopes * lengths)

# Bulk edge plus mean potential against edges found inside a superlattice.
_, bulk_a, _ = solve_chain(np.zeros(96))
_, bulk_c, _ = solve_chain(2.0 * signs(96))
pot_ac, levels, states = solve_chain(superlattice(0.0, 2.0, 0.5, 96))
pot = macro(pot_ac)
site_weight = (states**2).reshape(96, 2, 192).sum(axis=1)
in_c = site_weight[36:60].sum(axis=0)
in_a = site_weight[:12].sum(axis=0) + site_weight[84:].sum(axis=0)
valence_c = max(levels[i] for i in range(96) if in_c[i] > 0.6)
conduction_a = min(levels[i] for i in range(96, 192) if in_a[i] > 0.6)
gap_direct = conduction_a - valence_c
gap_split = (bulk_a[96] + pot[0]) - (bulk_c[95] + pot[48])
assert abs(gap_direct - gap_split) < 0.015   # confinement energy

# Device example: identical p-type Ge contacts and two undoped films.
# Fields use the chain's electronic permittivities and W without lattice screening.
film = 500.0
gap_film = (1.4, 2.7)            # rough
edge_film = (-0.5, -1.5)         # rough valence edges before mixing steps
field = [-W_max / (e * (film / eps[1] + film / eps[2])) for e in eps[1:]]
drops = [f * film for f in field]
sheet = eps[1] * abs(field[0]) / (4 * np.pi * E2)
acceptors = 1e19                 # cm^-3
width = sheet / (acceptors * 1e-24)
contact_drop = 2 * np.pi * E2 * sheet * width / eps[0]
kT = const.k * 300 / const.e


def band_density(mass):
    base = mass * const.m_e * const.k * 300 / (2 * np.pi * const.hbar**2)
    return 2 * base**1.5 * 1e-6


mass_ge, mass_film = 0.35, 0.5   # rough density-of-states hole masses
fill = acceptors / band_density(mass_ge)
fermi = -kT * (np.log(fill) + fill / np.sqrt(8) - 4.95e-3 * fill**2)
# fermi is the Fermi level measured from the Ge valence edge
b_left = edge_film[0] + U[0, 1, 1]
b_right = b_left + drops[0]
c_left = edge_film[1] + U[0, 1, 1] + drops[0] + U[1, 2, 1]
c_right = c_left + drops[1]
hole_margin = fermi - max(b_left, b_right, c_left, c_right)
electron_margin = min(min(b_left, b_right) + gap_film[0],
                      min(c_left, c_right) + gap_film[1]) - fermi
spill = (band_density(mass_film) * np.exp(-hole_margin / kT)
         * kT / abs(field[0]) * 1e-8)
lattice = (1.0, 1.2, 1.5)        # rough static/electronic permittivity
W_relaxed = (U[0, 1, 1] * 2 / (lattice[0] + lattice[1])
             + U[1, 2, 1] * 2 / (lattice[1] + lattice[2])
             - U[0, 2, -1] * 2 / (lattice[0] + lattice[2]))
eps_ge = 16.0                    # rough

print(f"lattice constant: {A_LAT:.2f} angstrom")
print(f"plane spacing: {SPACING:.3f} angstrom; area/atom: {AREA:.2f} angstrom^2")
print(f"model hoppings bond, site: {V_BOND:.2f}, {V_SITE:.2f} eV")
print(f"permittivity A, B, C: {eps[0]:.2f}, {eps[1]:.2f}, {eps[2]:.2f}")
print(f"permittivity A from bands: {eps_bands:.2f}")
print(f"dipole unit k: {k_dip:.4f} eV; 2k: {2*k_dip:.3f} eV; 4k: {4*k_dip:.3f} eV")
print(f"largest error of weak-charge mixing law: {100*worst:.3f} % of k*dg")
print(f"abrupt-interface slope / formula: "
      f"{abrupt_slope/(SHEET*weak/(4*eps[0])):.4f}")
for (i, j, m), value in U.items():
    print(f"step {'ABC'[i]}->{'ABC'[j]}, m={m:+d}: {value:+.4f} eV "
          f"(linear {k_dip*(j-i)*m:+.4f} eV)")
for p in patterns:
    print(f"W for m(AB,BC,CA)={p}: {W[p]:+.4f} eV "
          f"(linear {k_dip*(p[0]+p[1]-2*p[2]):+.4f} eV)")
print("ring lengths A, B, C: 31, 32, 33 plane spacings")
for name, s, f in zip("ABC", slopes, ring_formula):
    print(f"ring slope {name}: {1000*s:+.3f} meV/plane (formula {1000*f:+.3f})")
print(f"sum of ring bulk drops: {ring_drop:+.4f} eV; ring gap: {ring_gap:.3f} eV")
print(f"A-conduction to C-valence gap: direct {gap_direct:.4f} eV, "
      f"split {gap_split:.4f} eV")
print(f"each film thickness: {film:.0f} angstrom")
print(f"film energy slopes B, C: {100*field[0]:+.4f}, {100*field[1]:+.4f} MV/cm")
print(f"film energy drops B, C: {drops[0]:+.3f}, {drops[1]:+.3f} eV")
print(f"rough film gaps B, C: {gap_film[0]:.1f}, {gap_film[1]:.1f} eV")
print(f"rough unmixed valence edges B, C: {edge_film[0]:.1f}, {edge_film[1]:.1f} eV")
print(f"field B / rough 0.4 MV/cm breakdown: {abs(field[0])*100/0.4:.2f}")
print(f"contact acceptors: {acceptors:.1e} cm^-3; sheet charge: {sheet*1e16:.2e} cm^-2")
print(f"contact depletion by abrupt formula (not valid for drops below kT): {width:.2f} angstrom; drop: {1000*contact_drop:.1f} meV")
print(f"rough hole masses Ge, film: {mass_ge:.2f}, {mass_film:.2f} m_e")
print(f"300 K: kT {kT:.4f} eV; Fermi level from Ge valence edge {fermi:+.4f} eV")
print(f"film margins to holes, electrons, without contact band bending: {hole_margin:.3f}, {electron_margin:.3f} eV")
print(f"classical hole spill in B, without contact band bending or evanescent tails: {spill:.2e} cm^-2")
print(f"composition error matching sheet charge: {100*sheet*AREA:.3f} % of a plane")
print(f"rough lattice/electronic screening A, B, C: {lattice}")
print(f"W(+,+,-) with lattice screening: {W_relaxed:.3f} eV")
print(f"linear W(+,+,-) at rough Ge permittivity {eps_ge:.0f}: "
      f"{2*np.pi*E2/(A_LAT*eps_ge):.3f} eV")
print("all tests passed")
```

It prints:

```
lattice constant: 5.66 angstrom
plane spacing: 1.415 angstrom; area/atom: 16.02 angstrom^2
model hoppings bond, site: 1.80, 0.50 eV
permittivity A, B, C: 11.23, 10.37, 8.08
permittivity A from bands: 11.23
dipole unit k: 0.3558 eV; 2k: 0.712 eV; 4k: 1.423 eV
largest error of weak-charge mixing law: 0.010 % of k*dg
abrupt-interface slope / formula: 1.0000
step A->B, m=+1: +0.3650 eV (linear +0.3558 eV)
step A->B, m=-1: -0.3650 eV (linear -0.3558 eV)
step B->C, m=+1: +0.4308 eV (linear +0.3558 eV)
step B->C, m=-1: -0.4308 eV (linear -0.3558 eV)
step A->C, m=+1: +0.7931 eV (linear +0.7116 eV)
step A->C, m=-1: -0.7931 eV (linear -0.7116 eV)
W for m(AB,BC,CA)=(1, 1, 1): +0.0028 eV (linear +0.0000 eV)
W for m(AB,BC,CA)=(1, 1, -1): +1.5890 eV (linear +1.4232 eV)
W for m(AB,BC,CA)=(1, -1, 1): -0.8589 eV (linear -0.7116 eV)
W for m(AB,BC,CA)=(-1, 1, 1): -0.7273 eV (linear -0.7116 eV)
ring lengths A, B, C: 31, 32, 33 plane spacings
ring slope A: -14.248 meV/plane (formula -14.244)
ring slope B: -15.434 meV/plane (formula -15.430)
ring slope C: -19.814 meV/plane (formula -19.808)
sum of ring bulk drops: -1.5895 eV; ring gap: 2.211 eV
A-conduction to C-valence gap: direct 2.0347 eV, split 2.0322 eV
each film thickness: 500 angstrom
film energy slopes B, C: -0.1392, -0.1786 MV/cm
film energy drops B, C: -0.696, -0.893 eV
rough film gaps B, C: 1.4, 2.7 eV
rough unmixed valence edges B, C: -0.5, -1.5 eV
field B / rough 0.4 MV/cm breakdown: 0.35
contact acceptors: 1.0e+19 cm^-3; sheet charge: 7.97e+11 cm^-2
contact depletion by abrupt formula (not valid for drops below kT): 7.97 angstrom; drop: 5.1 meV
rough hole masses Ge, film: 0.35, 0.50 m_e
300 K: kT 0.0259 eV; Fermi level from Ge valence edge -0.0340 eV
film margins to holes, electrons, without contact band bending: 0.101, 0.441 eV
classical hole spill in B, without contact band bending or evanescent tails: 3.32e+10 cm^-2
composition error matching sheet charge: 0.128 % of a plane
rough lattice/electronic screening A, B, C: (1.0, 1.2, 1.5)
W(+,+,-) with lattice screening: 1.285 eV
linear W(+,+,-) at rough Ge permittivity 16: 0.999 eV
all tests passed
```
